# Correlation factor for self-diffusion by bound divacancies in fcc crystals: verification in Python

```python
"""Tracer correlation factor f of bound divacancies in an fcc crystal.

Result under test: f = 1 + 2 sum_n <s_1.s_(1+n)>/s^2 is about 0.458 when
the two vacancies always remain nearest neighbours and all 8 allowed jumps
have one rate.  s_n are successive jumps of one tagged atom (the tracer).
Lengths inside the chain are in units of half the cubic lattice constant.
A state is the position of the vacancy pair relative to the tracer.
The Markov chain is solved in a sphere with an absorbing wall (upper bound
on f) and with a reflecting wall (lower bound).  A Monte Carlo walk that
tracks all displaced atoms provides the independent value.
"""
import itertools
import math
import random
import numpy as np
from scipy import constants
from scipy.sparse import csr_matrix, diags

NEIGHBOURS = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                       if sum(abs(x) for x in v) == 2])
BONDS = np.array([v for v in NEIGHBOURS if tuple(v) > (0, 0, 0)])
BOND_TYPE = np.zeros((3, 3, 3), dtype=int)
BOND_REVERSED = np.zeros((3, 3, 3), dtype=bool)
for number, bond in enumerate(BONDS):
    BOND_TYPE[tuple(bond + 1)] = number
    BOND_TYPE[tuple(1 - bond)] = number
    BOND_REVERSED[tuple(1 - bond)] = True


def lattice_sites(radius):
    axis = np.arange(-int(radius) - 2, int(radius) + 3)
    sites = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    sites = sites.reshape(-1, 3)
    return sites[sites.sum(axis=1) % 2 == 0]


def pack(rows, cols, steps, tracer, size, exits):
    return (np.concatenate(rows), np.concatenate(cols),
            np.concatenate(steps).astype(float), np.concatenate(tracer),
            size, exits)


def divacancy_chain(radius):
    """All bound jumps from pairs whose midpoint lies within radius."""
    sites = lattice_sites(radius)
    first = np.concatenate([sites for _ in BONDS])
    kind = np.repeat(np.arange(6), len(sites))
    second = first + BONDS[kind]
    inside = ((first + second)**2).sum(axis=1) <= 4 * radius**2
    inside &= first.any(axis=1) & second.any(axis=1)
    first, second, kind = first[inside], second[inside], kind[inside]
    size = len(first)
    offset = int(radius) + 5
    width = 2 * offset + 1
    index = np.full((6, width, width, width), -1, dtype=int)
    index[(kind,) + tuple((first + offset).T)] = np.arange(size)

    def locate(p, q):
        key = tuple((q - p + 1).T)
        base = np.where(BOND_REVERSED[key][:, None], q, p) + offset
        return index[(BOND_TYPE[key],) + tuple(base.T)]

    rows, cols, steps, flags = [], [], [], []
    for e in NEIGHBOURS:
        atom = first + e
        common = np.flatnonzero(((atom - second)**2).sum(axis=1) == 2)
        c = atom[common]
        is_tracer = ~c.any(axis=1)
        for filled, other in ((first, second), (second, first)):
            shift = np.where(is_tracer[:, None], filled[common], 0)
            rows.append(common)
            cols.append(locate(c - shift, other[common] - shift))
            steps.append(shift[:, 0])
            flags.append(is_tracer)
    return pack(rows, cols, steps, flags, size, 8)


def single_vacancy_chain(radius):
    sites = lattice_sites(radius)
    inside = ((sites**2).sum(axis=1) <= radius**2) & sites.any(axis=1)
    sites = sites[inside]
    size = len(sites)
    offset = int(radius) + 5
    width = 2 * offset + 1
    index = np.full((width, width, width), -1, dtype=int)
    index[tuple((sites + offset).T)] = np.arange(size)
    rows, cols, steps, flags = [], [], [], []
    for e in NEIGHBOURS:
        atom = sites + e
        is_tracer = ~atom.any(axis=1)
        shift = np.where(is_tracer[:, None], sites, 0)
        rows.append(np.arange(size))
        cols.append(index[tuple((atom - shift + offset).T)])
        steps.append(shift[:, 0])
        flags.append(is_tracer)
    return pack(rows, cols, steps, flags, size, 12)


def conjugate_gradient(matrix, source):
    x = np.zeros_like(source)
    residual = source.copy()
    direction = residual.copy()
    norm = residual @ residual
    target = 1e-20 * norm
    for _ in range(3000):
        image = matrix @ direction
        length = norm / (direction @ image)
        x += length * direction
        residual -= length * image
        new_norm = residual @ residual
        if new_norm < target:
            return x
        direction = residual + (new_norm / norm) * direction
        norm = new_norm
    raise RuntimeError("linear solver did not converge")


def correlation(chain, reflecting=False, loss=0.0, next_jump_only=False):
    """Mean of s.(future displacement)/s^2 after a tracer jump.

    With next_jump_only the future ends at the next tracer jump, so the
    result is the mean cosine between consecutive tracer jumps.
    """
    rows, cols, steps, tracer, size, exits = chain
    kept = cols >= 0
    used = kept & ~tracer if next_jump_only else kept
    hops = csr_matrix((np.ones(used.sum()), (rows[used], cols[used])),
                      shape=(size, size))
    assert abs(hops - hops.T).sum() == 0      # every jump is reversible
    if reflecting:
        total = np.bincount(rows[kept], minlength=size).astype(float)
    else:
        total = np.full(size, float(exits))
    drift = np.bincount(rows, weights=steps, minlength=size)
    future = conjugate_gradient((diags(total + loss) - hops).tocsr(), drift)
    norm = steps @ steps
    direct = steps[tracer] @ future[cols[tracer]] / norm
    assert abs(direct + drift @ future / norm) < 1e-7   # quadratic form
    return direct


def factor(chain, **options):
    return 1 + 2 * correlation(chain, **options)


def shortcut(mean_cosine):
    return (1 + mean_cosine) / (1 - mean_cosine)


def monte_carlo(pair, runs, steps, seed):
    """f from squared displacements of all atoms on an unbounded lattice."""
    draw = random.Random(seed).random
    base = 4096

    def code(v):
        return (int(v[0]) * base + int(v[1])) * base + int(v[2])

    def decode(n):
        return np.stack([n // base**2, n // base % base, n % base], -1)

    hop = [code(v) for v in NEIGHBOURS]
    common = {code(d): [code(e) for e in NEIGHBOURS
                        if ((e - d)**2).sum() == 2] for d in NEIGHBOURS}
    values = []
    for _ in range(runs):
        a = code((base // 2, base // 2, base // 2))
        b = a + hop[0]
        origin = {}
        for _ in range(steps):
            if pair:
                k = int(8 * draw())
                if k > 3:
                    a, b = b, a
                c = a + common[b - a][k & 3]
            else:
                c = a + hop[int(12 * draw())]
            origin[a] = origin.pop(c, c)
            a = c
        now = decode(np.array(list(origin.keys()), dtype=np.int64))
        start = decode(np.array(list(origin.values()), dtype=np.int64))
        values.append(((now - start)**2).sum() / (2 * steps))
    return np.mean(values), np.std(values, ddof=1) / math.sqrt(runs)


# Jump geometry, counted on the lattice.
shared = sum(((e - BONDS[0])**2).sum() == 2 for e in NEIGHBOURS)
breaking = 2 * (len(NEIGHBOURS) - 1 - shared)
assert shared == 4 and breaking == 14

# Smallest chain: only pairs forming a triangle with the tracer.
triangle = divacancy_chain(1.23)
f_triangle = factor(triangle)
cut_triangle = shortcut(correlation(triangle, next_jump_only=True))
tracer_jumps = int(triangle[3].sum())
assert triangle[4] == 24 and tracer_jumps / len(BONDS) == 8
assert abs(f_triangle - 7 / 12) < 1e-9
assert abs(cut_triangle - 41 / 67) < 1e-9

# Upper and lower bounds for growing spheres.
table = []
for radius in (6, 12, 24):
    chain = divacancy_chain(radius)
    upper = factor(chain)
    lower = factor(chain, reflecting=True)
    table.append((radius, chain[4], lower, upper, (2 * upper + lower) / 3))
for small, large in zip(table, table[1:]):
    assert small[2] < large[2] < large[3] < small[3]
gap_ratio = (table[1][3] - table[1][2]) / (table[2][3] - table[2][2])
f_pair = table[-1][4]
assert 6 < gap_ratio < 10                     # wall error falls as R^-3
assert table[-1][3] - table[-1][2] < 1e-3
assert abs(f_pair - table[1][4]) < 3e-4
assert abs(f_pair - 0.458) < 5e-4             # value claimed in the topic

# The mean-cosine shortcut: valid for one vacancy, not for a pair.
cos_pair = correlation(chain, next_jump_only=True)
cut_pair = shortcut(cos_pair)
single = single_vacancy_chain(24)
single_upper = factor(single)
single_lower = factor(single, reflecting=True)
f_single = (2 * single_upper + single_lower) / 3
cos_single = correlation(single, next_jump_only=True)
assert abs(shortcut(cos_single) - single_upper) < 1e-7
assert abs(cut_pair - table[-1][3]) > 2e-3

# Monte Carlo; 0.001 allows for the finite length of each run.
mc_pair, err_pair = monte_carlo(True, 250, 4000, 11)
mc_single, err_single = monte_carlo(False, 250, 4000, 12)
assert err_pair < 0.004 and err_single < 0.004
assert abs(mc_pair - f_pair) < 4 * err_pair + 0.001
assert abs(mc_single - f_single) < 4 * err_single + 0.001

# Example: round illustrative values, with equal attempt frequencies and no
# divacancy binding entropy.  The divacancy share and the total f depend on
# these choices and are not typical of real noble metals: two-exponential
# fits for Cu, Ag and Au give shares of roughly 20-40 % at 1200 K.
a_nm, temperature, attempt = 0.40, 1200.0, 5e12
barrier_pair, barrier_single, binding = 0.50, 0.70, 0.20
formation, entropy = 1.10, 1.5
kt = constants.k * temperature / constants.e
a_cm = a_nm * 1e-7
c_single = math.exp(entropy - formation / kt)
c_pair = len(BONDS) * c_single**2 * math.exp(binding / kt)
w_pair = attempt * math.exp(-barrier_pair / kt)
w_single = attempt * math.exp(-barrier_single / kt)
w_break = attempt * math.exp(-(barrier_single + binding) / kt)
step_squared = a_cm**2 / 2
d_pair = 8 * w_pair * c_pair * step_squared * f_pair / 6
d_single = 12 * w_single * c_single * step_squared * f_single / 6
loss = breaking * w_break / w_pair
f_loss = factor(chain, loss=loss)
assert f_loss > f_pair
share = d_pair / (d_pair + d_single)
f_total = (d_pair + d_single) / (d_pair / f_pair + d_single / f_single)
assert f_pair < f_total < f_single

print(f"common neighbours of a vacancy pair: {shared}")
print(f"bound jumps per pair: {2 * shared}")
print(f"dissociative jumps per pair: {breaking}")
print(f"triangle states: {triangle[4]}; tracer jumps: {tracer_jumps}")
print(f"f, triangle states only: {f_triangle:.6f}")
print(f"cosine shortcut, triangle states only: {cut_triangle:.6f}")
print("sphere radius (a/2), states, lower f, upper f, combined f:")
for radius, size, lower, upper, combined in table:
    print(f"  {radius:2d} {size:7d} {lower:.6f} {upper:.6f} {combined:.6f}")
print(f"bound-gap ratio, radius 12 to 24: {gap_ratio:.3f}")
print(f"divacancy f, converged: {f_pair:.5f}")
print(f"divacancy f, Monte Carlo: {mc_pair:.4f} +/- {err_pair:.4f}")
print(f"divacancy mean cosine of next jump: {cos_pair:.5f}")
print(f"divacancy f from cosine shortcut: {cut_pair:.5f}")
print(f"single-vacancy f, converged: {f_single:.5f}")
print(f"single-vacancy f, Monte Carlo: {mc_single:.4f} +/- {err_single:.4f}")
print(f"single-vacancy mean cosine: {cos_single:.5f}")
print(f"lattice constant: {a_nm:.2f} nm")
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print(f"bound-jump barrier: {barrier_pair:.2f} eV")
print(f"single-vacancy barrier: {barrier_single:.2f} eV")
print(f"binding energy: {binding:.2f} eV")
print(f"dissociation barrier: {barrier_single + binding:.2f} eV")
print(f"vacancy formation energy: {formation:.2f} eV")
print(f"vacancy formation entropy: {entropy:.1f} k")
print(f"single vacancies per site: {c_single:.3e}")
print(f"divacancies per site: {c_pair:.3e}")
print(f"bound jump rate w: {w_pair:.3e} 1/s")
print(f"single-vacancy jump rate: {w_single:.3e} 1/s")
print(f"rate of one dissociative jump: {w_break:.3e} 1/s")
print(f"tracer jump rate by divacancies: {8*w_pair*c_pair:.3e} 1/s")
print(f"divacancy part of D*: {d_pair:.3e} cm2/s")
print(f"divacancy part of D*: {d_pair * 1e-4:.3e} m2/s")
print(f"single-vacancy part of D*: {d_single:.3e} cm2/s")
print(f"divacancy share of D*: {100 * share:.2f} %")
print(f"dissociative / bound jump rate: {100 * loss / 8:.2f} %")
print(f"divacancy f with memory loss: {f_loss:.5f}")
print(f"shift of f by memory loss: {100*(f_loss/f_pair-1):.2f} %")
print(f"flux-weighted f of both mechanisms: {f_total:.5f}")
print("all tests passed")
```

Running it gives:

```
common neighbours of a vacancy pair: 4
bound jumps per pair: 8
dissociative jumps per pair: 14
triangle states: 24; tracer jumps: 48
f, triangle states only: 0.583333
cosine shortcut, triangle states only: 0.611940
sphere radius (a/2), states, lower f, upper f, combined f:
   6    2652 0.452125 0.460588 0.457767
  12   21732 0.457390 0.458415 0.458073
  24  173688 0.458008 0.458136 0.458093
bound-gap ratio, radius 12 to 24: 8.041
divacancy f, converged: 0.45809
divacancy f, Monte Carlo: 0.4596 +/- 0.0008
divacancy mean cosine of next jump: -0.32959
divacancy f from cosine shortcut: 0.50423
single-vacancy f, converged: 0.78145
single-vacancy f, Monte Carlo: 0.7814 +/- 0.0007
single-vacancy mean cosine: -0.12266
lattice constant: 0.40 nm
temperature: 1200 K; kT: 0.10341 eV
attempt frequency: 5.0e+12 1/s
bound-jump barrier: 0.50 eV
single-vacancy barrier: 0.70 eV
binding energy: 0.20 eV
dissociation barrier: 0.90 eV
vacancy formation energy: 1.10 eV
vacancy formation entropy: 1.5 k
single vacancies per site: 1.076e-04
divacancies per site: 4.802e-07
bound jump rate w: 3.972e+10 1/s
single-vacancy jump rate: 5.742e+09 1/s
rate of one dissociative jump: 8.301e+08 1/s
tracer jump rate by divacancies: 1.526e+05 1/s
divacancy part of D*: 9.321e-12 cm2/s
divacancy part of D*: 9.321e-16 m2/s
single-vacancy part of D*: 7.723e-10 cm2/s
divacancy share of D*: 1.19 %
dissociative / bound jump rate: 3.66 %
divacancy f with memory loss: 0.50869
shift of f by memory loss: 11.04 %
flux-weighted f of both mechanisms: 0.77493
all tests passed
```
